**Parallel Arrhenius paths: mean energy, variance and extrapolation error**

For $D=\sum_iA_ie^{-\beta E_i}$ with constant $A_i>0$ and $\beta=1/kT$, the program tests that $-d\ln D/d\beta$ is the mean of the activation energies $E_i$, weighted by each path's share of $D$, and that the second derivative is their variance. It compares high-precision numerical derivatives with the weighted sums for random sets of four paths, and checks convexity directly from chords. It also asserts the curvature rules for power-law prefactors and for segments in series, including two concave cases. Further assertions cover the two-path crossover, the rise of the mean energy with temperature, and the extrapolation formulas. For a model copper line with rough parameters, the output shows a true diffusivity at 378 K that is 1.67 times the tangent extrapolation from 573 K. With a slope taken from 573 K and 623 K the factor is 1.80. The last lines show how neglected effects and uncertain parameters change the tangent result.

## Check in Python

```python
"""Parallel Arrhenius diffusion paths: mean activation energy and convexity.

Result under test: for D = sum_i A_i exp(-b E_i), with b = 1/(k T) and
constant A_i > 0, the shares w_i = A_i exp(-b E_i)/D give
    -d ln D/db   = sum_i w_i E_i            (mean activation energy Q)
    d2 ln D/db2  = sum_i w_i (E_i - Q)**2   (variance, never negative).
Symbols: E_i in eV, A_i and D in cm2/s, b in 1/eV, T in K.
Derivatives of ln D are taken numerically in high precision and compared
with the weighted sums. The example is a copper line with three paths;
its parameters are round, roughly typical values.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k, e
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 40
K_EV = k / e                                   # Boltzmann constant, eV/K


def beta(temperature):
    return 1.0 / (K_EV * temperature)


def log_d(b, amps, energies):
    """ln D directly from the sum over paths."""
    return mp.log(mp.fsum(mp.mpf(a) * mp.exp(-b * mp.mpf(q))
                          for a, q in zip(amps, energies)))


def moments(b, amps, energies):
    """Shares, mean energy and variance from the weighted sums."""
    en = np.array(energies)
    x = np.log(np.array(amps)) - b * en
    w = np.exp(x - x.max())
    w /= w.sum()
    mean = float(w @ en)
    return w, mean, float(w @ (en - mean) ** 2)


def underestimate(log_func, b0, b1):
    """True value at b1 over the value on the tangent drawn at b0."""
    b0, b1 = mp.mpf(b0), mp.mpf(b1)
    line = log_func(b0) + mp.diff(log_func, b0) * (b1 - b0)
    return float(mp.exp(log_func(b1) - line))


# ---- General tests on random sets of four paths ----
rng = np.random.default_rng(7)
for _ in range(20):
    amps = (10.0 ** rng.uniform(-6, 0, 4)).tolist()
    ens = rng.uniform(0.6, 1.4, 4).tolist()
    b = float(rng.uniform(10, 35))
    func = lambda s: log_d(s, amps, ens)
    _, mean, var = moments(b, amps, ens)
    assert abs(float(-mp.diff(func, b)) - mean) < 1e-10
    assert abs(float(mp.diff(func, b, 2)) - var) < 1e-10 + 1e-7 * var
    # Convexity from its definition: the curve lies below its chord
    lo, hi = sorted(rng.uniform(10, 35, 2).tolist())
    t = float(rng.uniform(0.1, 0.9))
    chord = (1 - t) * func(mp.mpf(lo)) + t * func(mp.mpf(hi))
    assert func((1 - t) * mp.mpf(lo) + t * mp.mpf(hi)) < chord

# Equal energies: no curvature
flat = lambda s: log_d(s, [1e-3, 0.2, 0.05], [1.0, 1.0, 1.0])
assert abs(mp.diff(flat, 20, 2)) < 1e-12


# ---- Limits: prefactors T**m, and segments in series ----
def log_general(b, amps, ens, powers, sign):
    """sign = +1: paths in parallel; sign = -1: segments in series."""
    logs = [mp.log(a) - m * mp.log(b) - b * q
            for a, q, m in zip(amps, ens, powers)]
    return sign * mp.log(mp.fsum(mp.exp(sign * x) for x in logs))


for sign in (1, -1):
    for _ in range(10):
        amps = (10.0 ** rng.uniform(-3, 0, 3)).tolist()
        ens = rng.uniform(0.8, 1.2, 3).tolist()
        powers = rng.uniform(-2, 2, 3).tolist()
        b = float(rng.uniform(12, 30))
        x = np.log(amps) - np.array(powers) * np.log(b) - b * np.array(ens)
        w = np.exp(sign * x)
        w /= w.sum()
        local_q = np.array(ens) + np.array(powers) / b
        own_curvature = np.array(powers) / b ** 2
        spread = w @ (local_q - w @ local_q) ** 2
        predicted = float(w @ own_curvature + sign * spread)
        direct = mp.diff(lambda s: log_general(s, amps, ens, powers, sign),
                         b, 2)
        assert abs(float(direct) - predicted) < 1e-10
# One path with a 1/T prefactor is concave; so is a plain series pair
assert mp.diff(lambda s: log_general(s, [0.1], [1.0], [-1], 1), 20, 2) < 0
assert mp.diff(lambda s: log_general(s, [0.001, 0.1], [0.9, 1.1],
                                     [0, 0], -1), 20, 2) < 0

# ---- Example: copper line; paths are interface, boundaries, lattice ----
names = ["interface", "boundary", "lattice"]
path_nm, height_nm, width_nm, n_boundaries = 0.5, 100.0, 1000.0, 10
f_int = path_nm / height_nm
f_gb = n_boundaries * path_nm / width_nm
fractions = [f_int, f_gb, 1.0 - f_int - f_gb]
prefactors = [1e-3, 0.1, 0.3]
E = [0.9, 1.1, 2.1]
A = [f * d for f, d in zip(fractions, prefactors)]
T_use, T_test, T_hot = 378.0, 573.0, 623.0
b_use, b_test, b_hot = beta(T_use), beta(T_test), beta(T_hot)
line_log = lambda s: log_d(s, A, E)
D_use = float(mp.exp(line_log(b_use)))
D_test = float(mp.exp(line_log(b_test)))
D_hot = float(mp.exp(line_log(b_hot)))

# Crossover of interface and boundaries, and the peak of the pair variance
gap = E[1] - E[0]
T_cross = gap / (K_EV * np.log(A[1] / A[0]))
T_root = brentq(lambda T: A[0] * np.exp(-beta(T) * E[0])
                / (A[1] * np.exp(-beta(T) * E[1])) - 1, 300, 900)
assert abs(T_cross - T_root) < 1e-6
pair_curv = lambda s: float(mp.diff(lambda u: log_d(u, A[:2], E[:2]), s, 2))
b_cross = beta(T_cross)
assert abs(pair_curv(b_cross) - gap ** 2 / 4) < 1e-10
assert pair_curv(b_cross) > max(pair_curv(b_cross - 1), pair_curv(b_cross + 1))

# Q rises with temperature at the rate variance/(k T**2)
w_test, Q_test, var_test = moments(b_test, A, E)
dQdT = (moments(beta(T_test + 0.1), A, E)[1]
        - moments(beta(T_test - 0.1), A, E)[1]) / 0.2
dQdT_formula = var_test / (K_EV * T_test ** 2)
assert abs(dQdT / dQdT_formula - 1) < 1e-5

# Tangent extrapolation: direct, from test shares, from integrated variance
R = underestimate(line_log, b_test, b_use)
R_shares = float(w_test @ np.exp(-(np.array(E) - Q_test) * (b_use - b_test)))
log_R_integral = quad(lambda s: (b_use - s) * moments(s, A, E)[2],
                      b_test, b_use)[0]
assert abs(R / R_shares - 1) < 1e-9
assert abs(np.log(R) - log_R_integral) < 1e-8
assert R > 1

# Slope from two test temperatures
Q_two = np.log(D_hot / D_test) / (b_test - b_hot)
Q_average = quad(lambda s: moments(s, A, E)[1], b_hot, b_test)[0]
Q_average /= b_test - b_hot
assert abs(Q_two - Q_average) < 1e-9
D_two = D_test * np.exp(-Q_two * (b_use - b_test))
assert D_two < D_use

# ---- Effects left out of the example ----
R_drift = underestimate(lambda s: line_log(s) + mp.log(s), b_test, b_use)
spread_ev = 0.05
A_spread = [A[0]] + [A[1] / 3] * 3 + [A[2]]
E_spread = [E[0], E[1] - spread_ev, E[1], E[1] + spread_ev, E[2]]
R_spread = underestimate(lambda s: log_d(s, A_spread, E_spread),
                         b_test, b_use)
blocked = 0.2                                  # length share, no boundaries
A_block, E_block = [A[0], A[2]], [E[0], E[2]]
R_block = underestimate(
    lambda s: -mp.log((1 - blocked) * mp.exp(-line_log(s))
                      + blocked * mp.exp(-log_d(s, A_block, E_block))),
    b_test, b_use)
heating = 5.0
heat_ratio = float(mp.exp(line_log(beta(T_test + heating)))) / D_test
R_amp = [underestimate(lambda s: log_d(s, [A[0], A[1] * c, A[2]], E),
                       b_test, b_use) for c in (1 / 3, 3)]
R_en = [underestimate(lambda s: log_d(s, A, [E[0], E[1] + c, E[2]]),
                      b_test, b_use) for c in (-0.05, 0.05)]
hours = 1000.0
D_lattice = prefactors[2] * np.exp(-b_test * E[2])
length_nm = np.sqrt(D_lattice * hours * 3600) * 1e7

# ---- Output ----
print(f"path thickness {path_nm} nm, line height {height_nm:.0f} nm")
print(f"line width {width_nm:.0f} nm, boundaries across it {n_boundaries}")
for n, f, d, a, q in zip(names, fractions, prefactors, A, E):
    print(f"{n}: E {q} eV, D0 {d:g} cm2/s, area share {f:.3f}, "
          f"A {a:.3e} cm2/s")
for T in (T_use, T_cross, T_test, T_hot):
    w, q, v = moments(beta(T), A, E)
    D = float(mp.exp(line_log(beta(T))))
    print(f"T {T:.1f} K: 1/kT {beta(T):.3f} 1/eV, D {D:.3e} cm2/s")
    print(f"  shares: interface {w[0]:.4f}, boundary {w[1]:.4f}, "
          f"lattice {w[2]:.1e}")
    print(f"  Q {q:.4f} eV, variance {v:.5f} eV2, "
          f"std. deviation {np.sqrt(v):.4f} eV")
print(f"crossover temperature, interface/boundary: {T_cross:.1f} K")
print(f"peak variance of that pair: {pair_curv(b_cross):.5f} eV2")
print(f"dQ/dT at {T_test:.0f} K: {dQdT * 1e3:.4f} meV/K")
print(f"1/kT step from test to use: {b_use - b_test:.3f} 1/eV")
print(f"D at use, tangent from {T_test:.0f} K: {D_use / R:.3e} cm2/s")
print(f"true D / tangent D at use: {R:.3f}")
print(f"its logarithm from integrated variance: {log_R_integral:.4f}")
print(f"Q from {T_test:.0f} K and {T_hot:.0f} K: {Q_two:.4f} eV")
print(f"D at use, two-temperature line: {D_two:.3e} cm2/s")
print(f"true D / two-temperature D at use: {D_use / D_two:.3f}")
print("Neglected effects (ratio = true/tangent at use):")
print(f"  (kT)^2 at {T_test:.0f} K: {1 / b_test ** 2:.5f} eV2")
print(f"  ratio for drift velocity, D/T: {R_drift:.3f}")
print(f"  ratio, boundary E spread +-{spread_ev} eV: {R_spread:.3f}")
print(f"  ratio, {blocked:.0%} of length without boundaries: {R_block:.3f}")
print(f"  D ratio for {heating:.0f} K self-heating in test: {heat_ratio:.3f}")
print(f"  ratio, boundary D0 divided by 3: {R_amp[0]:.3f}")
print(f"  ratio, boundary D0 times 3: {R_amp[1]:.3f}")
print(f"  ratio, boundary E lower by 0.05 eV: {R_en[0]:.3f}")
print(f"  ratio, boundary E higher by 0.05 eV: {R_en[1]:.3f}")
print(f"  lattice D at {T_test:.0f} K: {D_lattice:.2e} cm2/s")
print(f"  lattice length sqrt(Dt), {hours:.0f} h: {length_nm:.2f} nm")
print(f"  mean boundary spacing: {width_nm / n_boundaries:.0f} nm")
print("no test failed")
```

It prints:

```
path thickness 0.5 nm, line height 100 nm
line width 1000 nm, boundaries across it 10
interface: E 0.9 eV, D0 0.001 cm2/s, area share 0.005, A 5.000e-06 cm2/s
boundary: E 1.1 eV, D0 0.1 cm2/s, area share 0.005, A 5.000e-04 cm2/s
lattice: E 2.1 eV, D0 0.3 cm2/s, area share 0.990, A 2.970e-01 cm2/s
T 378.0 K: 1/kT 30.700 1/eV, D 6.085e-18 cm2/s
  shares: interface 0.8227, boundary 0.1773, lattice 4.9e-12
  Q 0.9355 eV, variance 0.00583 eV2, std. deviation 0.0764 eV
T 504.0 K: 1/kT 23.026 1/eV, D 1.000e-14 cm2/s
  shares: interface 0.5000, boundary 0.5000, lattice 3.0e-08
  Q 1.0000 eV, variance 0.01000 eV2, std. deviation 0.1000 eV
T 573.0 K: 1/kT 20.252 1/eV, D 1.664e-13 cm2/s
  shares: interface 0.3648, boundary 0.6352, lattice 6.0e-07
  Q 1.0270 eV, variance 0.00927 eV2, std. deviation 0.0963 eV
T 623.0 K: 1/kT 18.627 1/eV, D 8.937e-13 cm2/s
  shares: interface 0.2932, boundary 0.7068, lattice 3.4e-06
  Q 1.0414 eV, variance 0.00829 eV2, std. deviation 0.0911 eV
crossover temperature, interface/boundary: 504.0 K
peak variance of that pair: 0.01000 eV2
dQ/dT at 573 K: 0.3276 meV/K
1/kT step from test to use: 10.448 1/eV
D at use, tangent from 573 K: 3.639e-18 cm2/s
true D / tangent D at use: 1.672
its logarithm from integrated variance: 0.5140
Q from 573 K and 623 K: 1.0343 eV
D at use, two-temperature line: 3.373e-18 cm2/s
true D / two-temperature D at use: 1.804
Neglected effects (ratio = true/tangent at use):
  (kT)^2 at 573 K: 0.00244 eV2
  ratio for drift velocity, D/T: 1.513
  ratio, boundary E spread +-0.05 eV: 1.477
  ratio, 20% of length without boundaries: 1.260
  D ratio for 5 K self-heating in test: 1.197
  ratio, boundary D0 divided by 3: 1.461
  ratio, boundary D0 times 3: 1.528
  ratio, boundary E lower by 0.05 eV: 1.263
  ratio, boundary E higher by 0.05 eV: 1.763
  lattice D at 573 K: 1.02e-19 cm2/s
  lattice length sqrt(Dt), 1000 h: 6.05 nm
  mean boundary spacing: 100 nm
no test failed
```
